\section*{Question}

Carriers of charge $e>0$ occupy one isotropic parabolic band, $E=\hbar^2k^2/2m$, in a crystal of volume $V$ and dielectric constant $\varepsilon$. They are nondegenerate and scatter elastically. Gaussian units are used. Define exponents by
\[
\tau\propto E^{r},\qquad \mu\propto T^{t}m^{s},
\]
where $\tau$ is the momentum relaxation time and $\mu$ the mobility. Coupling constants, densities and $\varepsilon$ are held fixed when $T$ or $m$ is varied.

\begin{enumerate}
\item[(a)] Obtain $\tau$ from the matrix element and the density of states, and $\mu$ from $\tau$.
\item[(b)] Find $r,t,s$ when the squared matrix element varies as $T^nq^{-2j}$, with $q$ the transferred wave number.
\item[(c)] Treat acoustic deformation-potential scattering and alloy disorder.
\item[(d)] Treat piezoelectric scattering.
\item[(e)] Treat ionized impurities, and find how screening changes the exponents.
\item[(f)] Treat neutral, hydrogen-like impurities. Over what range of energy is there a power law?
\item[(g)] Tabulate the exponents and evaluate the mobilities for the model parameters given in the answer.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) Relaxation time and mobility}

Let a field $\mathcal E$ point along $z$, and write $f=f_0+f_1$ with $f_0\propto e^{-E/k_BT}$. To first order in $\mathcal E$, the steady Boltzmann equation is
\[
\frac{e\mathcal E}{\hbar}\frac{\partial f_0}{\partial k_z}
=\sum_{\mathbf k'}W(\mathbf k,\mathbf k')\,[f_1(\mathbf k')-f_1(\mathbf k)] .
\]
Elastic scattering makes $W$ symmetric and conserves $E$. Try $f_1=A(E)\cos\vartheta$, where $\vartheta$ is the angle between $\mathbf k$ and $z$. If $\theta$ is the scattering angle and $\phi$ the azimuth about $\mathbf k$, then
\[
\cos\vartheta'=\cos\vartheta\cos\theta+\sin\vartheta\sin\theta\cos\phi .
\]
The last term averages to zero over $\phi$, because $W$ depends on $\theta$ alone. The right side is therefore $-f_1/\tau$, with
\[
\frac1\tau=\sum_{\mathbf k'}W(1-\cos\theta),\qquad
W=\frac{2\pi}{\hbar}|M|^2\delta(E'-E).
\]
Spin is conserved, so the sum becomes $V/(8\pi^3)\int k'^2dk'\,d\Omega'$. Since $k'^2dk'=(mk'/\hbar^2)\,dE'$, the density of states per spin and volume is
\[
g(E)=\frac{4\pi}{8\pi^3}\frac{mk}{\hbar^2}=\frac{mk}{2\pi^2\hbar^2}.
\]
Set $w=1-\cos\theta$, so that $q^2=2k^2w$, and $B(q)=V|M|^2$. An average over directions is $\frac12\int_0^2dw$, which gives
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}g\,\frac12\int_0^2 wB\,dw
=\frac{mk}{\pi\hbar^3}\,\frac12\int_0^2 wB\,dw .
\label{rate}
\end{equation}

For the mobility, $\partial f_0/\partial k_z=-\hbar v_zf_0/k_BT$ gives $f_1=e\mathcal E\tau v_zf_0/k_BT$. The drift velocity is $\sum v_zf_1/\sum f_0$, and $v_z^2$ averages over directions to $2E/3m$. With $x=E/k_BT$,
\[
\mu=\frac{2e}{3m}\,
\frac{\int_0^\infty\tau x^{3/2}e^{-x}dx}{\int_0^\infty x^{1/2}e^{-x}dx}
=\frac em\langle\tau\rangle,\qquad
\langle\tau\rangle=\frac{\int_0^\infty\tau x^{3/2}e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx},
\]
because $\int x^{3/2}e^{-x}dx=\frac32\int x^{1/2}e^{-x}dx$. In particular, $\langle x^r\rangle=\Gamma(r+\frac52)/\Gamma(\frac52)$, with $\Gamma(\frac52)=3\sqrt\pi/4$.

\subsection*{(b) The power rule}

Put $B=CT^nq^{-2j}$, with $C$ independent of $m$. The angular integral is
\[
\frac12\int_0^2w(2k^2w)^{-j}dw=k^{-2j}I_j,\qquad
I_j=2^{-j-1}\int_0^2w^{1-j}dw ,
\]
which converges for $j<2$. Since $k\propto(mE)^{1/2}$,
\[
\frac1\tau\propto T^n\,m\,k^{1-2j}\propto T^n\,m^{3/2-j}E^{1/2-j}.
\]
Thermal averaging replaces $E^r$ by a number times $(k_BT)^r$, and $\mu$ carries one more factor $1/m$. Hence
\begin{equation}
r=j-\tfrac12,\qquad t=j-\tfrac12-n,\qquad s=j-\tfrac52 .
\label{rule}
\end{equation}
One mass serves both as inertia and in the density of states. In an anisotropic band these are different masses, and a single $s$ no longer suffices when the principal masses change separately.

\subsection*{(c) Acoustic phonons and alloy disorder}

A longitudinal wave shifts the band edge by $D$ times the dilatation. For a mode of frequency $\omega$ in a crystal of density $\rho$, the squared displacement element is $\hbar N/(2\rho V\omega)$ for absorption and $\hbar(N+1)/(2\rho V\omega)$ for emission, where $N$ is the phonon occupation. Neglecting the phonon energy in the energy balance, the two processes add:
\[
|M|^2=D^2q^2\frac{\hbar(2N+1)}{2\rho V\omega}
=\frac{D^2q^2}{\rho V\omega^2}\,\hbar\omega\left(N+\tfrac12\right).
\]
For $\hbar\omega\ll k_BT$ the last factor tends to $k_BT$. With $\omega=s_0q$ and elastic constant $c=\rho s_0^2$,
\[
B_{\rm ac}=\frac{D^2k_BT}{c}\qquad(j=0,\ n=1).
\]

In an alloy, let a fraction $x_a$ of the sites, each of volume $\Omega$, hold the second species, whose potential energy differs by $\Delta U$ over the cell. The average potential belongs to the band structure, and the fluctuation scatters. For wavelengths long compared with a cell and $V/\Omega$ sites,
\[
M=\frac{\Omega}{V}\sum_i(\eta_i-x_a)\Delta U\,e^{i\mathbf q\cdot\mathbf R_i},
\qquad \eta_i=0\text{ or }1 .
\]
For independent occupations the cross terms average to zero, and $\langle(\eta_i-x_a)^2\rangle=x_a(1-x_a)$. Thus
\[
B_{\rm al}=x_a(1-x_a)\Omega(\Delta U)^2\qquad(j=0,\ n=0).
\]

For any constant $B$, $\frac12\int_0^2w\,dw=1$ and $k=\sqrt{2mE}/\hbar$ give
\[
\tau=\frac{\pi\hbar^4}{\sqrt2\,m^{3/2}B\,E^{1/2}} .
\]
With $\langle x^{-1/2}\rangle=\Gamma(2)/\Gamma(\frac52)=4/(3\sqrt\pi)$,
\begin{equation}
\mu=\frac{2\sqrt{2\pi}}3\,\frac{e\hbar^4}{m^{5/2}(k_BT)^{1/2}B}.
\label{short}
\end{equation}
Both mechanisms have $r=-\frac12$ and $s=-\frac52$: the density of final states grows as $m^{3/2}E^{1/2}$, and $\mu$ carries a further factor $1/m$. The acoustic $B$ contains a further factor $T$, so $t=-\frac32$; for the alloy $t=-\frac12$.

\subsection*{(d) Piezoelectric scattering}

A strain $S$ produces a polarization $e_pS$. With no free charge, the longitudinal electric displacement vanishes, $0=\varepsilon\mathcal E_q+4\pi e_pS_q$. A potential is a field divided by $q$, so the carrier's energy has amplitude $4\pi ee_p|S_q|/(\varepsilon q)$. Part (c) without the factor $D^2$ gives $|S_q|^2=k_BT/(cV)$. Therefore
\[
B_{\rm pz}=\left(\frac{4\pi ee_p}{\varepsilon q}\right)^2\frac{k_BT}{c}
=\frac{4\pi e^2K^2k_BT}{\varepsilon q^2},\qquad
K^2=\frac{4\pi e_p^2}{\varepsilon c},
\]
where $K^2$ is replaced by an average over directions and modes, so that $W$ depends on $\theta$ alone, as part (a) requires. Here $j=n=1$, and $I_1=\frac12$, so
\[
\frac1\tau=\frac{mk}{\pi\hbar^3}\,\frac{4\pi e^2K^2k_BT}{\varepsilon}\,\frac1{2k^2}
=\frac{2me^2K^2k_BT}{\varepsilon\hbar^3k}.
\]
Inverting, with $\hbar k=\sqrt{2mE}$ and $\langle x^{1/2}\rangle=\Gamma(3)/\Gamma(\frac52)=8/(3\sqrt\pi)$,
\[
\tau=\frac{\varepsilon\hbar^2E^{1/2}}{\sqrt2\,m^{1/2}e^2K^2k_BT},\qquad
\mu=\frac{4\sqrt2}{3\sqrt\pi}\,
\frac{\varepsilon\hbar^2}{eK^2m^{3/2}(k_BT)^{1/2}} .
\]
At a given angle $q\propto k$, so the squared matrix element falls as $1/E$ while the density of states rises only as $E^{1/2}$. The momentum relaxation rate therefore falls with energy, and $r=+\frac12$. Screening by free carriers has been neglected.

\subsection*{(e) Ionized impurities}

Let $n_c$ be the carrier density. Its linear response to a potential $\varphi$ is $-n_ce\varphi/k_BT$, and Poisson's equation then gives $\nabla^2\varphi=q_s^2\varphi$ away from the ion, with $q_s^2=4\pi n_ce^2/(\varepsilon k_BT)$. The transform of $e^{-q_sr}/r$ is
\[
\frac{4\pi}q\int_0^\infty\sin(qr)\,e^{-q_sr}dr=\frac{4\pi}{q^2+q_s^2}.
\]
For $N_iV$ independently placed ions of charge number $Z$, the Born approximation gives
\[
B_{\rm ion}=N_i\left[\frac{4\pi Ze^2}{\varepsilon(q^2+q_s^2)}\right]^2 .
\]
Without screening this is $j=2$, $n=0$, where $I_j$ diverges logarithmically. With $v=2k^2w+q_s^2$ and $b=4k^2/q_s^2$,
\[
\frac12\int_0^2\frac{w\,dw}{(2k^2w+q_s^2)^2}
=\frac1{8k^4}\int_{q_s^2}^{q_s^2+4k^2}\frac{v-q_s^2}{v^2}dv
=\frac L{8k^4},\quad L=\ln(1+b)-\frac b{1+b}.
\]
Equation (\ref{rate}) then yields
\[
\frac1\tau=\frac{2\pi N_iZ^2e^4mL}{\varepsilon^2\hbar^3k^3}
=\frac{\pi N_iZ^2e^4L}{\sqrt2\,\varepsilon^2m^{1/2}E^{3/2}} .
\]
Apart from $L$, the averaging integrand is $x^{3/2}x^{3/2}e^{-x}$, which peaks at $x=3$. Take $L$ there and use $\langle x^{3/2}\rangle=\Gamma(4)/\Gamma(\frac52)=8/\sqrt\pi$:
\[
\mu\simeq\frac{8\sqrt2}{\pi^{3/2}}\,
\frac{\varepsilon^2(k_BT)^{3/2}}{N_iZ^2e^3m^{1/2}L}.
\]
At fixed $L$ the exponents are $(r,t,s)=(\frac32,\frac32,-\frac12)$. But $b\propto mET/n_c$, and
\[
\delta\equiv\frac{d\ln L}{d\ln b}
=\frac bL\left[\frac1{1+b}-\frac1{(1+b)^2}\right]=\frac{b^2}{(1+b)^2L}.
\]
At $E=3k_BT$, $b\propto mT^2$. The local exponents at fixed $n_c$ are therefore
\[
r=\tfrac32-\delta,\qquad t\simeq\tfrac32-2\delta,\qquad s\simeq-\tfrac12-\delta .
\]
As $b\to\infty$, $\delta$ vanishes only as $1/\ln b$.

\subsection*{(f) Neutral impurities}

A constant Born matrix element would give $r=-\frac12$, as for the alloy. It is not adequate for a slow carrier meeting a hydrogen-like centre, where the phase shifts are large. Let the centre bind one carrier of the same kind and mass $m$, with effective Bohr radius $a=\varepsilon\hbar^2/(me^2)$. In units of $a$ and $e^2/(\varepsilon a)$ the two-carrier problem has no parameters, so the cross section is $a^2$ times a function of $\kappa=ka$. For density $N_n$,
\[
\frac1\tau=N_n\frac{\hbar k}m\sigma=N_n\frac{\hbar a}m\,G(\kappa),\qquad
G=\frac{\kappa\sigma}{a^2}.
\]

Keep the $s$ wave, whose scattering is isotropic. Outside the centre,
\[
e^{i\delta_0}\sin(kr+\delta_0)=\sin kr+e^{i\delta_0}\sin\delta_0\,e^{ikr},
\]
so the scattering amplitude is $e^{i\delta_0}\sin\delta_0/k$ and $\sigma=4\pi\sin^2\delta_0/k^2$. Of the four spin states, one is singlet and three are triplet:
\[
G=\frac{4\pi}{\kappa}\left[\tfrac14\sin^2\delta_{\rm s}+\tfrac34\sin^2\delta_{\rm t}\right].
\]

For the phases take $\Psi=F(\mathbf r_1)\psi(\mathbf r_2)\pm F(\mathbf r_2)\psi(\mathbf r_1)$, with $+$ for the singlet, $\psi=e^{-r}/\sqrt\pi$ and energy $\frac12\kappa^2-\frac12$. Project the Schr\"odinger equation on $\psi(\mathbf r_2)$. The direct term contains the potential of the centre,
\[
V_s=-\frac1r+\frac1r\int_0^r4r'^2e^{-2r'}dr'+\int_r^\infty4r'e^{-2r'}dr'
=-\left(1+\frac1r\right)e^{-2r}.
\]
In the exchange term each one-carrier Hamiltonian can act on $\psi$, giving $-\frac12$; subtracting the total energy leaves $-\frac12(1+\kappa^2)$ beside the repulsion. With $F=u/r$ and $P=2re^{-r}$,
\[
-\frac{u''}2-\frac{\kappa^2}2u+V_su\pm P(r)\int_0^\infty P(r')u(r')
\left[\frac1{\max(r,r')}-\frac{1+\kappa^2}2\right]dr'=0 .
\]
This was solved by finite differences out to $r=20$, with $u(0)=0$, and the phase was read from two outer points. In the triplet, adding a multiple of $P$ to $u$ leaves $\Psi$ unchanged, so the solution orthogonal to $P$ was taken. The results are

\begin{center}
\begin{tabular}{c|ccccccc}
$\kappa$&0.01&0.02&0.1&0.2&0.3&0.4&0.5\\ \hline
$G$&2.6&5.1&19.5&23.7&22.9&21.1&19.2
\end{tabular}
\end{center}

Between $\kappa=0.1$ and $0.5$, $G$ stays between about 19 and 24. Treating it as constant there,
\[
\tau=\frac{m}{N_n\hbar aG}=\frac{m^2e^2}{G\varepsilon\hbar^3N_n},\qquad
\mu=\frac{me^3}{G\varepsilon\hbar^3N_n},
\]
so $(r,t,s)=(0,0,1)$. At fixed $a$ and $G$ the factor $m$ in $\tau$ cancels the inertia, so $s=1$ comes entirely from the shrinking of the centre, $a\propto1/m$.

In matrix-element language, replace $B$ by $N_n|t_k|^2$ in (\ref{rate}). Equating the two rates gives $|t_k|^2=\pi\hbar^4aG/(m^2k)$, which varies as $m^{-3}k^{-1}$ on the plateau. This is $j=\frac12$ with an additional mass factor, so (\ref{rule}) gives $s=-2+3=1$.

If $G\propto\kappa^p$ locally, then $\kappa\propto(E/m)^{1/2}$ gives $r=t=-p/2$ and $s=1+p/2$. The plateau, $0.01<E/\mathrm{Ry}<0.25$ with $\mathrm{Ry}=\hbar^2/(2ma^2)$ and $E/\mathrm{Ry}=\kappa^2$, is a broad maximum of $G$ near $\kappa=0.2$. The table gives $p\approx+0.28$ between $\kappa=0.1$ and $0.2$ and $p\approx-0.44$ between $0.4$ and $0.5$, so $(0,0,1)$ holds locally only near the maximum, and otherwise as an average over this range. At very low energy $\sigma$ becomes constant and $p\to1$, so the plateau law fails. Higher partial waves and polarization of the centre are omitted; they would alter $G$, so the edges of the plateau and the position of the maximum belong to this $s$-wave model.

\subsection*{(g) Table and numerical example}

\begin{center}
\begin{tabular}{lccc}
Mechanism&$r$&$t$&$s$\\ \hline
Acoustic&$-1/2$&$-3/2$&$-5/2$\\
Piezoelectric&$1/2$&$-1/2$&$-3/2$\\
Ionized (fixed $L$)&$3/2$&$3/2$&$-1/2$\\
Neutral (plateau)&$0$&$0$&$1$\\
Alloy&$-1/2$&$-1/2$&$-5/2$
\end{tabular}
\end{center}

Take $m=0.1$ electron masses, $\varepsilon=10$, $D=8$ eV, $c=10^{12}$ erg/cm$^3$, $s_0=4\times10^5$ cm/s, $K^2=10^{-3}$, $N_i=n_c=N_n=10^{16}$ cm$^{-3}$, $Z=1$, $x_a=0.1$, $\Omega=5\times10^{-23}$ cm$^3$ and $\Delta U=0.5$ eV. Each mechanism acts alone, the neutral one at 4 K and the others at 300 K, where $k_BT=25.85$ meV. The value of $n_c$ applies at 300 K only. At 4 K the carrier density is assumed to be well below $2(mk_BT/2\pi\hbar^2)^{3/2}=1.2\times10^{15}$ cm$^{-3}$, so that the carriers are nondegenerate there too. Optical phonons are left out.

For the alloy, $B=0.1\times0.9\times5\times10^{-23}\times(0.5\ \mathrm{eV})^2=2.89\times10^{-48}$ erg$^2$\,cm$^3$. Equation (\ref{short}) in Gaussian units gives
\[
\mu=\frac{1.671\,(4.803\times10^{-10})(1.0546\times10^{-27})^4}
{(9.109\times10^{-29})^{5/2}(4.142\times10^{-14})^{1/2}(2.89\times10^{-48})}
\approx2.13\times10^7\ \frac{\mathrm{cm^2}}{\mathrm{statV\,s}} .
\]
Division by 299.8 V/statV gives $7.11\times10^4$ cm$^2$/(V\,s). The other formulas give $3.02\times10^4$ (acoustic), $4.64\times10^5$ (piezoelectric) and $8.9\times10^4$ cm$^2$/(V\,s) (ionized). Quadrature over angle and energy, with $L$ free to vary, gives $8.8\times10^4$ for the last. At $E=3k_BT$ the largest phonon energy is $0.09\,k_BT$, so equipartition is justified.

For the ions at $E=3k_BT$, $b=1163$ and $L=6.06$, hence $\delta=0.165$. The local exponents are $r=1.34$, $t\simeq1.50-0.33=1.17$ and $s\simeq-0.500-0.165=-0.665$; differentiating the quadrature gives $t=1.17$ and $s=-0.663$. Halving $T$ multiplies the mobility by 0.46, whereas $2^{-3/2}=0.35$. Even with $n_c=10^{10}$ cm$^{-3}$, $t$ is 1.40. The Born parameter $Ze^2/(\varepsilon\hbar v)=Z/(ka)=1/2.39=0.42$ is not small, so the ionized mobility is an estimate within this model.

For the neutral centres, $a=52.9$ \AA\ and the effective Rydberg $\hbar^2/(2ma^2)$ is 13.6 meV. At 4 K, $k_BT=0.345$ meV, and $E=2.5k_BT$ gives $ka=\sqrt{0.862/13.6}=0.25$, on the plateau. Using $G=21.7$, its mean over ten points between $\kappa=0.1$ and $0.5$, the formula gives $\mu=1.33\times10^4$ cm$^2$/(V\,s). Averaging with the computed $G(\kappa)$ gives $1.26\times10^4$ cm$^2$/(V\,s), with $t=0.01$ and $s=0.99$. In this $s$-wave model the exponents are so close to $0$ and $1$ because 4 K puts the thermal $ka$ near the maximum of $G$, where $p$ passes through zero. At this density the collision broadening $\hbar/\tau=2N_na^3G\,\hbar^2/(2ma^2)=2(1.48\times10^{-3})(21.7)(13.6\ \mathrm{meV})=0.87$ meV is as large as $E$. The picture of independent collisions is then marginal and these mobilities are only estimates; the picture holds at much lower $N_n$, where $\mu\propto1/N_n$. At 300 K and $E=3k_BT$, $ka=2.39$ lies far outside the plateau, so this law should not be carried to room temperature.
